Zeeman and Coulomb energies in a GaAs quantum Hall layer

PROBLEM

Electrons in a thin GaAs layer move in two dimensions in a magnetic field B = 10 T perpendicular to the layer. Take |g| = 0.44 for the electron spin and εᵣ = 12.9 for the relative permittivity.

(a) Find the Zeeman gap E_Z, the energy difference between the two spin states of one electron.

(b) Find the magnetic length l, and from it the Coulomb scale E_C, the interaction energy of two electrons a distance l apart in the dielectric.

(c) Calculate E_Z/E_C to three significant figures. Express the ratio through l and the Bohr radius a₀, and find how it depends on B.

(d) Suppose the lowest Landau level is completely filled with electrons of one spin (filling factor one). What does it cost to reverse one spin and take the electron far from the hole it leaves? What does the answer say about skyrmions, in which several spins are reversed in a smooth pattern?

(e) Which neglected effects matter at these parameters?

The model for (a) to (d) has a layer of zero thickness, no disorder, zero temperature, and electrons confined to the lowest Landau level.


HINTS

1. The spin has two levels, at plus and minus half of |g|μ_B B. The gap is the full distance between them.

2. In a suitable gauge the orbital motion is a harmonic oscillator. Look at the width of its ground state and see what happens to the mass.

3. For the closed form, write B as ħ/(el²). Both energies then contain ħ²/mₑ, with mₑ the free-electron mass.

4. For (d), an electron has exchange energy with electrons of its own spin and none with electrons of the opposite spin. Expand the Coulomb interaction in plane waves and sum over the filled orbitals before integrating.


FULL SOLUTION

(a) The Zeeman gap

For a field along the unit vector n, the spin Hamiltonian is

H = ½ g μ_B B n·σ,

where σ stands for the Pauli matrices. Since (n·σ)² = 1 and n·σ has zero trace, its eigenvalues are +1 and −1. The levels lie at ±½gμ_B B, and their separation is

E_Z = |g| μ_B B.

The sign of g decides which spin state is lower; it does not affect the gap. With μ_B = 0.057884 meV/T,

E_Z = 0.44 × 0.057884 × 10 meV = 0.2547 meV.

(b) The magnetic length and the Coulomb scale

The electron has charge −e and band mass m. With the vector potential A = (0, Bx, 0), its orbital Hamiltonian is

H = [pₓ² + (p_y + eBx)²]/(2m).

This does not contain y, so we may take ψ = exp(iky) f(x) and replace p_y by ħk. Taking eB out of the bracket gives

H = pₓ²/(2m) + ½ m ω_c² (x − x₀)²,

with ω_c = eB/m and x₀ = −ħk/(eB).

This is an oscillator centred at x₀. Its ground state has

⟨(x − x₀)²⟩ = ħ/(2mω_c) = ħ/(2eB) = l²/2,

which identifies the magnetic length:

l = √(ħ/(eB)).

The mass has cancelled. A lighter electron has a larger level spacing ħω_c, but the same ground-state width. At 10 T, l = 8.113 nm.

The same solution gives the number of states. In a sample of length L_y with periodic boundary conditions, k changes in steps of 2π/L_y, so neighbouring centres are 2πl²/L_y apart. Each state therefore occupies an area 2πl², and a filled level of one spin has density

n = 1/(2πl²) = eB/h = 2.418 × 10¹¹ cm⁻².

The Coulomb scale is

E_C = κ/l, with κ = e²/(4πε₀εᵣ) = 111.63 meV nm.

Hence

E_C = 111.63/8.113 meV = 13.759 meV.

This is a unit of energy suited to the problem. The energy of a particular state is a number times E_C, and that number has to be calculated, as in (d).

(c) The ratio

The two results give

E_Z/E_C = 0.2547/13.759 = 0.0185.

To two figures this is 0.019. Since |g| is given to two figures, it could lie anywhere between 0.435 and 0.445, which moves the ratio by about 1 per cent either way; the third figure is therefore uncertain by about two units.

For the closed form, insert μ_B = eħ/(2mₑ) and B = ħ/(el²) into the Zeeman gap:

E_Z = |g| · eħ/(2mₑ) · ħ/(el²) = |g| ħ²/(2mₑl²).

The Bohr radius is a₀ = 4πε₀ħ²/(mₑe²), so e²/(4πε₀) = ħ²/(mₑa₀), and

E_C = ħ²/(mₑ a₀ εᵣ l).

On division ħ²/mₑ cancels and one power of l remains:

E_Z/E_C = |g| εᵣ a₀/(2l).

With a₀ = 0.052918 nm,

E_Z/E_C = 0.44 × 12.9 × 0.052918/(2 × 8.113) = 0.0185,

in agreement with the direct calculation. The free-electron mass in this derivation comes from the Bohr magneton and from a₀. The band mass does not appear.

The formula shows why the ratio is small. The magnetic length is about 150 times a₀, and the factor |g|εᵣ/2, about 2.8, makes up little of that. Since l is proportional to 1/√B, the ratio grows as √B at fixed |g| and εᵣ: the Zeeman gap grows as B, the Coulomb scale as √B.

If the field is tilted, the spin responds to the total field, while the orbital motion in an ideally thin layer responds to the perpendicular component. At fixed perpendicular field and isotropic g, a tilt by an angle θ from the normal multiplies the ratio by 1/cos θ. At 60° it would be 0.037. Tilting thus changes the Zeeman gap while leaving E_C fixed in this model.

(d) The cost of a reversed spin

Let the filled spin state be the lower one. Moving an electron to the other spin state costs E_Z. It also costs the exchange energy X that the electron had with the others of its own spin. The average electrostatic potential of the filled level is cancelled by the neutralizing background, and the attraction between the electron and its hole vanishes at large separation. What remains is E_Z + X.

To find X, use the lowest-level orbitals that are centred on the origin, in the gauge A = (B/2)(y, −x, 0). The field then points opposite to that in (b); the direction used in (b) would replace z = x + iy by its complex conjugate z*, which leaves X unchanged. The lowering operator of the oscillator is here proportional to ∂/∂z* + z/(4l²), and it gives zero on each of the normalized orbitals

φ_m = z^m exp(−r²/(4l²)) / √(2πl² · 2^m m! · l^(2m)), m = 0, 1, 2, …

The exchange energy of an electron in φ₀ with all the filled orbitals is, with positive sign for the energy lost on removal,

X = Σ_m ∫∫ φ₀*(r₁) φ_m(r₁) V(r₁ − r₂) φ_m*(r₂) φ₀(r₂) d²r₁ d²r₂.

The term m = 0 belongs in the sum: it cancels the interaction of the electron with itself contained in the average potential.

Next we need the plane-wave components V_q of the interaction. Consider a sheet of charge at height zero with density s exp(iq·r). Away from the sheet the potential obeys Laplace's equation, so it has the form A exp(iq·r) exp(−q|h|) at height h. The jump of the normal field, 2qA, must equal s/(ε₀εᵣ). Thus A = s/(2ε₀εᵣq), and for electron charges in the same plane

V_q = e²/(2ε₀εᵣq) = 2πκ/q.

Inserting V(r) = ∫ V_q exp(iq·r) d²q/(2π)² into X separates the two position integrals. They are complex conjugates of each other, so

X = ∫ d²q/(2π)² V_q Σ_m |M_m(q)|²,

M_m(q) = ∫ φ_m* exp(iq·r) φ₀ d²r.

For m = 0 this is a Gaussian integral, M₀ = exp(−q²l²/2). For larger m the integrand has an additional factor (x − iy)^m. Each factor x − iy can be produced by the derivative −i(∂/∂q_x − i∂/∂q_y). Acting on the Gaussian, it gives the factor i l²(q_x − iq_y). Acting on q_x − iq_y itself, it gives zero, because 1 − i(−i) = 0. Repeating it m times and including the normalization therefore gives

M_m = [i l (q_x − iq_y)]^m exp(−q²l²/2)/√(2^m m!),

|M_m|² = (q²l²/2)^m exp(−q²l²)/m!.

The sum over m is the series of an exponential:

Σ_m |M_m|² = exp(q²l²/2) exp(−q²l²) = exp(−q²l²/2).

With d²q = 2πq dq, the factor q cancels the 1/q of the interaction:

X = κ ∫₀^∞ exp(−q²l²/2) dq = (κ/l) √(π/2) = 1.253 E_C.

As a separate test, the exchange terms with m from 0 to 40 were added one by one, using pair energies integrated in real space. The sum is 1.25331, the same as √(π/2) to the digits shown.

The choice of φ₀ is not special. The filled level is uniform, so the same orbital displaced to any other point has the same X. A displaced orbital contains φ_m with probability exp(−u)u^m/m!, where u grows with the square of the displacement. Rotational symmetry makes the exchange energy a sum of the separate X_m with these weights. That sum can equal X₀ for every u only if all X_m are equal, as comparison of powers of u shows.

For the given numbers,

X = 1.253 × 13.759 meV = 17.24 meV,

E_Z + X = 17.50 meV.

Exchange is 67.7 times the Zeeman gap. Even for E_Z = 0 a reversed spin far from its hole would cost X. In this model it is therefore the Coulomb interaction, through exchange, that supplies nearly all of the energy that protects the polarized state against such a reversal. This is the sense in which the filled level is called a quantum Hall ferromagnet. The small Zeeman gap still selects the direction of the polarization. The cost X belongs to an electron far from its hole. If the reversed electron stays near its hole, their attraction returns part of X. In the limit of a spin wave of long wavelength it returns all of it, and a single reversed spin then costs only E_Z.

A skyrmion spreads the reversal over many electrons, so that neighbouring spins are nearly parallel. This may save exchange energy, but every reversed spin costs another E_Z. Ten reversed spins cost 0.185 E_C in Zeeman energy, still well below X = 1.253 E_C.

This gives a necessary condition. Let a widely separated skyrmion and antiskyrmion contain K reversed spins in total, and let their Coulomb cost be W ≥ 0. They are cheaper than the simple electron and hole only if

K E_Z + W < E_Z + X.

Since W is not negative, this requires

K < 1 + X/E_Z = 68.7.

This is a weak upper bound and not an estimate of the actual number. The number is set by the balance between the Zeeman cost, which grows with K, and the Coulomb cost W, which falls as the texture spreads but does not approach zero. For very large smooth textures the spin stiffness of this model gives W → X/2, a result not derived here, and using that value in place of zero lowers the bound to about 35. A Hartree–Fock treatment of the same model at E_Z/E_C = 0.0185, also not carried out here, gives roughly 7 reversed spins for the pair. The ratio E_Z/E_C alone does not tell how W falls. A small ratio leaves room for skyrmions; it proves neither their stability nor their size.

(e) What the model leaves out

Landau-level mixing. For a rough band mass of 0.067 mₑ, the cyclotron energy is ħω_c = 17.28 meV, and

E_C/(ħω_c) = 13.759/17.28 = 0.80.

Confinement to the lowest level would be well justified if this number were small. It is not small here, so 17.24 meV is the result of the model and not a precise prediction for a sample. The ratio E_Z/E_C is unaffected, being formed from two defined scales. The size of the correction to X is not calculated here.

The mixing parameter varies as 1/√B, because E_C grows as √B and ħω_c as B. Lowering the field makes the Zeeman ratio smaller but the one-level model worse. The limit B → 0 of the formula in (c) therefore does not describe an ideal ferromagnet with vanishing Zeeman energy.

Temperature. The Zeeman gap corresponds to E_Z/k_B = 2.96 K, while E_C/k_B is 160 K. For independent spins the two levels are occupied in the ratio exp(−E_Z/(k_B T)), and the polarization, the difference of the two occupations divided by their sum, is

P = tanh(E_Z/(2k_B T)).

At 1 K, k_B T = 0.0862 meV and P = 0.90. Independent spins would thus be noticeably depolarized at a temperature far below the Coulomb scale. This number measures the strength of the Zeeman gap against temperature; it is not the magnetization of the interacting layer.

Real GaAs layers. The density found in (b), 2.4 × 10¹¹ cm⁻², can be reached in GaAs quantum wells, and the given |g| and εᵣ are typical values for bulk GaAs. In a well, g changes with the width and the field. If |g| were 0.40 with all else fixed, the ratio would be 0.0168, about 9 per cent lower. A real layer also has a finite thickness, which for a hard-wall well 20 nm wide lowers the exchange cost by about 28 per cent, as Variation 2 shows. With finite barriers of 150 to 300 meV the electrons spread further and the loss is 30 to 31 per cent. Disorder changes the energies further and is not estimated here.


VARIATION 1: A FIELD OF 2.5 T

Keep |g| and εᵣ fixed, lower the field to 2.5 T, and keep the filling factor at one. What changes?

The field is four times smaller, so l doubles to 16.23 nm. The Zeeman gap falls by four and the Coulomb scale by two:

E_Z = 0.2547/4 meV = 0.0637 meV,

E_C = 13.759/2 meV = 6.88 meV.

The ratio is halved, to 0.00926. To remain at filling one, the electron density must also fall by four, to 6.04 × 10¹⁰ cm⁻². At the original density the filling factor would be four, and the calculation in (d) would not apply.

The exchange cost is halved to 8.62 meV, and X/E_Z doubles to about 135. The bound on the number of reversed spins rises to about 136. More room for large textures does not mean that they become that large.

Two conditions become less favourable. The mixing parameter doubles to about 1.6, so the one-level model is poorer. At a fixed temperature of 1 K, the polarization of independent spins falls from 0.90 to 0.35, since E_Z/k_B is now 0.74 K. A comparison at equal E_Z/(k_B T) would require cooling the layer to 0.25 K.


VARIATION 2: A WELL 20 nm WIDE

Return to 10 T and let the electrons occupy the lowest subband of a well of width w = 20 nm with hard walls. How does the exchange cost change?

The probability density across the well is

ρ(h) = (2/w) sin²(πh/w), 0 < h < w.

The sheet calculation in (d) shows that two charges at heights h and h′ interact with V_q exp(−q|h − h′|). Averaging over both heights multiplies V_q by

F(q) = ∫∫ ρ(h) ρ(h′) exp(−q|h − h′|) dh dh′.

The motion in the plane is unchanged, so the sum over orbitals is the same as before, and

X_w = κ ∫₀^∞ exp(−q²l²/2) F(q) dq.

For w → 0 the exponential in F tends to one, F = 1, and the earlier result returns. For any finite width F is less than one when q > 0, so thickness can only weaken the exchange in this model. The effect is considerable here because the well is about 2.5 magnetic lengths wide.

Numerical integration gives X_w/X = 0.725, and therefore

X_w = 0.725 × 17.24 meV = 12.50 meV.

With |g| held at 0.44 the ratio E_Z/E_C is still 0.0185, because E_C is defined by l and not by the width. In a real well of this width at 10 T, |g| is expected to be smaller than the bulk value, so the ratio would be lower and the number of Zeeman gaps below would be larger. The physical comparison has changed, however: the exchange cost is now 12.50/0.2547 = 49 Zeeman gaps instead of 68. Two layers with the same E_Z/E_C can therefore differ in how strongly exchange outweighs the Zeeman energy. The values used here are listed in the numerical output below.

Computed results

```
Magnetic field: 10.0 T
g magnitude: 0.44
Relative permittivity: 12.9
Bohr magneton: 0.057884 meV/T
Bohr radius: 0.052918 nm
e^2/(4 pi eps0 eps_r): 111.63 meV nm
Magnetic length: 8.113 nm
Zeeman gap E_Z: 0.2547 meV
Coulomb scale E_C: 13.759 meV
Ratio E_Z/E_C: 0.01851
Ratio to three figures: 0.0185
Ratio to two figures: 0.019
Ratio from grid, spin matrix, work: 0.01851
Ratio at 2.5 T: 0.00926
Density at filling one: 2.418e+11 cm^-2
Exchange factor sqrt(pi/2): 1.25331
Exchange factor from orbital sum: 1.25331
Exchange cost of reversed spin: 17.24 meV
Total cost with Zeeman gap: 17.50 meV
Exchange cost / Zeeman gap: 67.7
Band mass (rough): 0.067 m_e
Cyclotron energy: 17.28 meV
Level mixing E_C/cyclotron energy: 0.80
Well width (rough): 20 nm
Exchange left at this width: 0.725 of ideal
Exchange cost at this width: 12.50 meV
Temperature (rough): 1.0 K
Thermal energy: 0.0862 meV
Zeeman gap as temperature: 2.96 K
Coulomb scale as temperature: 160 K
Free-spin polarization: 0.901
Ratio if g magnitude were 0.40: 0.0168
```
